**Momentum-dependent square of time reversal with half translation**

For $S=\Theta T(\mathbf a_3/2)$, where $\Theta$ is spin-1/2 time reversal and $T$ a translation, the program asserts $S^2=-e^{-ik_3}$ on Bloch states of a real-space ring, with $k_3=\mathbf k\cdot\mathbf a_3$. It computes the half-zone obstruction $D$ in 40 random $S$-symmetric gauges per plane, with a perturbation that breaks inversion but keeps $S$. It asserts that $D$ is always odd on $k_3=0$ and on the sheared plane $k_3=-2k_1$, and that both parities occur on $k_3=\pi$ and on the planes $k_1,k_2=0,\pi$. For four parameter sets it asserts that the index agrees modulo 2 with a sector Chern number and with the count of negative masses, including a transition driven by the exchange $J$. The output for rough parameters in the MnBi$_2$Te$_4$ regime shows a bulk gap of 0.246 eV, a crossing on a side face that keeps $S$, and a 54 meV zone-centre gap on a top face that breaks it. It also sizes canting, Zeeman splitting, temperature and moment disorder within the model.

## Program and output

```python
# Result under test: for S = (time reversal) x (half translation a3/2),
# S^2 = -exp(-i k3) on Bloch states, and a Z2 index exists on k3 = 0 but not
# on k3 = pi or on the coordinate planes that contain both kinds of line.
# Model: two magnetic layers per cell, each with spin s and orbital tau.
# M, Bz, Bp: mass and its dispersion; A, Az: spin-orbit hopping;
# J: staggered exchange along z; C: uniform exchange along x (canting), in eV.
# k1, k2, k3 are reduced momenta (radians). Half filling: 4 of 8 bands.
import numpy as np
from scipy import constants as const

rng = np.random.default_rng(7)
I2 = np.eye(2)
X = np.array([[0, 1], [1, 0]], complex)
Y = np.array([[0, -1j], [1j, 0]])
Z = np.diag([1.0, -1.0]).astype(complex)
TZ = np.kron(I2, Z)
SPIN = [np.kron(s, I2) for s in (X, Y, Z)]
SXTX, SYTX, SZTX = [np.kron(s, X) for s in (X, Y, Z)]
THETA = np.kron(1j * Y, I2)          # time reversal = THETA * conjugation
PI = np.pi
base = dict(M=-0.12, Bz=0.08, Bp=0.50, A=0.60, Az=0.20, J=0.03, C=0.0)


def dag(a):
    return np.conj(np.swapaxes(a, -1, -2))


def ex(a):
    return np.asarray(a)[..., None, None]


def layer_mass(k1, k2, p):
    return p['M'] + 2*p['Bz'] + 2*p['Bp']*(2 - np.cos(k1) - np.cos(k2))


def onsite(k1, k2, p):
    return (ex(layer_mass(k1, k2, p))*TZ
            + p['A']*(ex(np.sin(k1))*SXTX + ex(np.sin(k2))*SYTX))


def interlayer(p):
    return -p['Bz']*TZ + p['Az']/2j*SZTX


def s_matrix(k3):
    """S_k u = s_matrix(k3) conj(u), a map from k to -k."""
    w = np.zeros(np.shape(k3) + (8, 8), complex)
    w[..., :4, 4:] = ex(np.exp(1j*np.asarray(k3)))*THETA
    w[..., 4:, :4] = THETA
    return w


def random_hops(bound):
    h = rng.normal(size=(4, 8, 8)) + 1j*rng.normal(size=(4, 8, 8))
    h[0] = h[0] + dag(h[0])
    norms = [np.linalg.norm(a, 2) for a in h]
    return h*bound/(norms[0] + 2*sum(norms[1:]))


def raw_perturbation(k, hops):
    g = hops[0] + 0*ex(k[0])
    for ki, h in zip(k, hops[1:]):
        t = ex(np.exp(1j*ki))*h
        g = g + t + dag(t)
    return g


def bloch(k1, k2, k3, p, hops=None):
    k1, k2, k3 = np.broadcast_arrays(*[np.asarray(k, float)
                                       for k in (k1, k2, k3)])
    h = np.zeros(k1.shape + (8, 8), complex)
    on = onsite(k1, k2, p) + p['C']*SPIN[0]
    h[..., :4, :4] = on + p['J']*SPIN[2]
    h[..., 4:, 4:] = on - p['J']*SPIN[2]
    t = interlayer(p)
    ab = t + ex(np.exp(-1j*k3))*dag(t)
    h[..., :4, 4:] = ab
    h[..., 4:, :4] = dag(ab)
    if hops is not None:             # average over S: keeps S, little else
        w = s_matrix(-k3)
        g = raw_perturbation((k1, k2, k3), hops)
        gm = raw_perturbation((-k1, -k2, -k3), hops)
        h = h + 0.5*(g + w @ np.conj(gm) @ dag(w))
    return h


def layers(p, moments, k1=0.0, k2=0.0, periodic=True):
    """Real-space stack of layers with given unit moments."""
    n = len(moments)
    h = np.zeros((4*n, 4*n), complex)
    for a in range(n):
        sa = slice(4*a, 4*a + 4)
        h[sa, sa] += onsite(k1, k2, p)
        h[sa, sa] += p['J']*sum(m*s for m, s in zip(moments[a], SPIN))
        if a + 1 < n or periodic:
            b = (a + 1) % n
            sb = slice(4*b, 4*b + 4)
            h[sa, sb] += interlayer(p)
            h[sb, sa] += dag(interlayer(p))
    return h


def symmetric_frame(v, w, square):
    """Random frame of the occupied space at a momentum fixed by S."""
    cols = []
    while len(cols) < v.shape[1]:
        x = v @ (rng.normal(size=4) + 1j*rng.normal(size=4))
        if square > 0:
            x = x + w @ x.conj()
        for c in cols:
            x = x - c*np.vdot(c, x)
        x = x/np.linalg.norm(x)
        cols.append(x)
        if square < 0:
            cols.append(w @ x.conj())
    return np.array(cols).T


def edge_phase(v, k3):
    """Berry phase of a closed edge in a random S-symmetric gauge."""
    n = len(v)
    half = n//2
    w = s_matrix(k3)
    sq = s_matrix(-k3) @ w.conj()
    square = int(round(sq[0, 0].real))
    assert np.allclose(sq, square*np.eye(8))
    r = np.eye(4) if square > 0 else np.kron(I2, [[0, 1], [-1, 0]])
    f = np.empty_like(v)
    u = rng.normal(size=(half-1, 4, 4)) + 1j*rng.normal(size=(half-1, 4, 4))
    f[1:half] = v[1:half] @ np.linalg.qr(u)[0]
    for j in (0, half):
        f[j] = symmetric_frame(v[j], w, square)
    f[half+1:] = (w @ f[1:half].conj() @ r)[::-1]
    # the S images must span the occupied space at -k
    assert np.allclose(f @ dag(f), v @ dag(v), atol=1e-8)
    return np.angle(np.linalg.det(dag(f) @ np.roll(f, -1, 0))).sum()


def flux(v, close=False):
    """Sum of plaquette Berry fluxes; axis 1 is periodic."""
    nxt = np.roll(v, -1, 1)
    along = np.linalg.det(dag(v) @ nxt)
    up = np.roll(v, -1, 0) if close else v[1:]
    low = v if close else v[:-1]
    across = np.linalg.det(dag(low) @ up)
    a_up = np.roll(along, -1, 0) if close else along[1:]
    a_low = along if close else along[:-1]
    return np.angle(a_low*np.roll(across, -1, 1)
                    * a_up.conj()*across.conj()).sum()


def obstruction(plane, p, hops=None, n=40, gauges=40):
    q = np.linspace(0, PI, n//2 + 1)[:, None]
    s = 2*PI*np.arange(n)[None, :]/n
    v = np.linalg.eigh(bloch(*plane(q, s), p, hops))[1][..., :4]
    total = flux(v)
    k3a, k3b = [float(plane(x, 0.0)[2]) for x in (0.0, PI)]
    d = np.array([(edge_phase(v[0], k3a) - edge_phase(v[-1], k3b) - total)
                  / (2*PI) for _ in range(gauges)])
    assert np.max(abs(d - np.round(d))) < 1e-6
    return np.round(d).astype(int)


def sector_chern(p, n=40):
    """Chern number of the s_z tau_z = +1 sector on k3 = 0."""
    k = 2*PI*np.arange(n)/n
    h = bloch(k[:, None], k[None, :], 0.0, p)
    sig = np.real(np.diag(np.kron(I2, np.kron(Z, Z))))
    a, b = np.where(sig > 0)[0], np.where(sig < 0)[0]
    assert np.max(abs(h[..., a[:, None], b])) < 1e-12
    v = np.linalg.eigh(h[..., a[:, None], a])[1][..., :2]
    c = flux(v, close=True)/(2*PI)
    assert abs(c - round(c)) < 1e-6
    return int(round(c))


def negative_masses(p):
    r = np.hypot(2*p['Bz'], p['J'])
    return sum(layer_mass(a, b, p) + s*r < 0
               for a in (0, PI) for b in (0, PI) for s in (-1, 1))


def bulk_gap(p, n):
    k = 2*PI*np.arange(n)/n
    lo, hi = -np.inf, np.inf
    for k1 in k:
        e = np.linalg.eigvalsh(bloch(k1, k[:, None], k[None, :], p))
        lo, hi = max(lo, e[..., 3].max()), min(hi, e[..., 4].min())
    return hi - lo


def side_levels(p, k2, k3, width, hops=None):
    """Four levels nearest half filling of a slab cut normal to a1."""
    k = 2*PI*np.arange(4)/4
    h = bloch(k, k2, k3, p, hops)
    h0 = h.mean(0)
    h1 = (ex(np.exp(-1j*k))*h).mean(0)
    up = np.eye(width, k=1)
    big = np.kron(np.eye(width), h0) + np.kron(up, h1) + np.kron(up.T, dag(h1))
    e = np.linalg.eigvalsh(big)
    return e[4*width - 2:4*width + 2]


# --- S^2 from its real-space definition ---------------------------------
cells = 8
neel = np.array([[0, 0, (-1)**a] for a in range(2*cells)])
ring = layers(base, neel)
shift = np.roll(np.eye(2*cells), 1, axis=0)
s_real = np.kron(shift, THETA)
assert np.allclose(s_real @ ring.conj() @ dag(s_real), ring)
assert not np.allclose(np.kron(np.eye(2*cells), THETA) @ ring.conj()
                       @ dag(np.kron(np.eye(2*cells), THETA)), ring)
s_squared = s_real @ s_real.conj()
measured = []
for m in range(cells):
    k3 = 2*PI*m/cells
    e, u = np.linalg.eigh(bloch(0, 0, k3, base))
    psi = np.kron(np.exp(1j*k3*np.arange(cells)), u[:, 0])/np.sqrt(cells)
    assert np.allclose(ring @ psi, e[0]*psi)
    val = np.vdot(psi, s_squared @ psi)
    assert np.allclose(s_squared @ psi, val*psi)
    assert abs(val + np.exp(-1j*k3)) < 1e-12
    measured.append(val)

# --- bulk gap, generic perturbation, degeneracies -----------------------
gap_coarse, gap_fine = bulk_gap(base, 20), bulk_gap(base, 40)
parent = dict(base, J=0.0)
parent_gap = bulk_gap(parent, 40)
bound = 0.04
assert 2*bound < gap_fine            # perturbation cannot close the gap
hops = random_hops(bound)
kr = rng.uniform(-PI, PI, (3, 50))
hk, hm = bloch(*kr, base, hops), bloch(*(-kr), base, hops)
w = s_matrix(kr[2])
assert np.allclose(w @ hk.conj() @ dag(w), hm)
e = np.linalg.eigvalsh(bloch(*kr, base))
inv_split = np.max(e[:, 1::2] - e[:, ::2])
assert inv_split < 1e-10             # inversion times S pairs all bands
k1t, k2t = np.array([0, 0, PI, PI]), np.array([0, PI, 0, PI])
e0 = np.linalg.eigvalsh(bloch(k1t, k2t, 0.0, base, hops))
e1 = np.linalg.eigvalsh(bloch(k1t, k2t, PI, base, hops))
split0 = np.max(e0[:, 1::2] - e0[:, ::2])
split1 = np.min(e1[:, 1::2] - e1[:, ::2])
assert split0 < 1e-10 and split1 > 1e-5

# --- obstruction parity in random symmetric gauges ----------------------
planes = {
    'k3=0, cut along k1': (lambda q, s: (q, s, 0*q), True),
    'k3=0, cut along k2': (lambda q, s: (s, q, 0*q), True),
    'k3+2k1=0 (sheared)': (lambda q, s: (q, s, -2*q), True),
    'k3=pi': (lambda q, s: (q, s, 0*q + PI), False),
    'k1=0': (lambda q, s: (0*q, s, q), False),
    'k1=pi': (lambda q, s: (0*q + PI, s, q), False),
    'k2=0': (lambda q, s: (s, 0*q, q), False),
    'k2=pi': (lambda q, s: (s, 0*q + PI, q), False)}
odd_counts = {}
for name, (plane, has_index) in planes.items():
    odd = int(np.sum(obstruction(plane, base, hops) % 2))
    odd_counts[name] = odd
    assert (odd == 40) if has_index else (0 < odd < 40)
k3zero = planes['k3=0, cut along k1'][0]
assert np.all(obstruction(k3zero, base, hops, n=64, gauges=10) % 2 == 1)

# --- closed-form masses, sector Chern number and index ------------------
ka, kb = rng.uniform(-PI, PI, (2, 30))
r = np.hypot(2*base['Bz'], base['J'])
kin = base['A']**2*(np.sin(ka)**2 + np.sin(kb)**2)
ep, em = [np.sqrt((layer_mass(ka, kb, base) + s*r)**2 + kin) for s in (1, -1)]
closed = np.sort(np.array([ep, ep, em, em, -ep, -ep, -em, -em]).T, axis=1)
assert np.allclose(closed, np.linalg.eigvalsh(bloch(ka, kb, 0.0, base)))
cases = {'example': base, 'M=-0.45': dict(base, M=-0.45),
         'M=+0.05': dict(base, M=0.05),
         'M=+0.05, J=0.24': dict(base, M=0.05, J=0.24)}
case_rows = []
for name, p in cases.items():
    parity = set(obstruction(k3zero, p, gauges=10) % 2)
    assert len(parity) == 1
    z2 = int(parity.pop())
    ch, neg = sector_chern(p), int(negative_masses(p))
    assert z2 == ch % 2 == neg % 2
    case_rows.append((name, neg, ch, z2))
assert [row[3] for row in case_rows] == [1, 0, 0, 1]
m0_trivial = layer_mass(0, 0, cases['M=+0.05'])
j_crit = np.sqrt(m0_trivial**2 - 4*base['Bz']**2)
e = np.linalg.eigvalsh(bloch(0, 0, 0, dict(base, M=0.05, J=j_crit)))
assert e[4] - e[3] < 1e-7            # the gap closes at the critical J

# --- faces that keep or break S -----------------------------------------
width = 60
side = side_levels(base, 0, 0, width)
side_gap = side[2] - side[1]
side_p = side_levels(base, 0, 0, width, hops)
side_pair = max(side_p[1] - side_p[0], side_p[3] - side_p[2])
assert side_gap < 1e-4 and side_pair < 1e-4
side_pi = min(np.diff(side_levels(base, k2, PI, width))[1]
              for k2 in np.linspace(0, PI, 13))
assert side_pi > 0.01
n_top = 24
stack = np.array([[0, 0, (-1)**a] for a in range(n_top)])
h_top = layers(base, stack, periodic=False)
h_par = layers(parent, stack, periodic=False)
e = np.linalg.eigvalsh(h_top)
top_gap = e[2*n_top] - e[2*n_top - 1]
ev, vec = np.linalg.eigh(h_par)
surf = vec[:, 2*n_top - 2:2*n_top + 2]
assert np.max(abs(ev[2*n_top - 2:2*n_top + 2])) < 1e-5
first = np.linalg.eigvalsh(dag(surf) @ (h_top - h_par) @ surf)
top_first = first[2] - first[1]
assert abs(top_first/top_gap - 1) < 0.10   # third order in J is left out

# --- effects left out of the model --------------------------------------
field, saturation, temp = 1.0, 10.0, 10.0
canted = dict(base, C=base['J']*field/saturation)
e = np.linalg.eigvalsh(bloch(0, 0, 0, canted))
cant_split = np.max(e[1::2] - e[::2])
cs = side_levels(canted, 0, 0, width)
cant_side = cs[2] - cs[1]
assert cant_split > 1e-4 and cant_side > 1e-4
kt = const.k*temp/const.e
zeeman = 2*const.physical_constants['Bohr magneton in eV/T'][0]*field
worst = np.inf
for _ in range(20):
    mom = rng.normal(size=(24, 3))
    mom /= np.linalg.norm(mom, axis=1)[:, None]
    e = np.linalg.eigvalsh(layers(base, mom))
    worst = min(worst, e[48] - e[47])
gap_bound = parent_gap - 2*base['J']
assert worst >= gap_bound - 1e-9

# --- output --------------------------------------------------------------
spacing, a_in = 1.4, 0.43
print('Model parameters (rough, MnBi2Te4 regime), eV:')
print('  ' + ', '.join(f'{k}={v:.2f}' for k, v in base.items() if k != 'C'))
print(f'Layer spacing, in-plane constant (rough): {spacing}, {a_in} nm')
print(f'Magnetic period a3: {2*spacing:.1f} nm')
print(f'Plane k3=pi lies at {PI/(2*spacing):.3f} 1/nm')
for m in (0, 2, 4):
    z = measured[m]
    print(f'S^2 at k3={2*m/cells:.1f} pi: {z.real+0:+.3f} {z.imag+0:+.3f} i')
print(f'Bulk gap, 20^3 and 40^3 mesh: {gap_coarse:.5f}, {gap_fine:.5f} eV')
print(f'Mesh shift of gap: {1e3*(gap_fine-gap_coarse):.4f} meV')
print(f'Perturbation norm bound: {1e3*bound:.1f} meV')
print(f'Largest pair splitting, model with inversion: {inv_split:.1e} eV')
print(f'With perturbation, largest splitting at k3=0: {split0:.1e} eV')
print(f'With perturbation, smallest splitting at k3=pi: {1e3*split1:.3f} meV')
print('Odd obstruction D among 40 random symmetric gauges:')
for name, odd in odd_counts.items():
    print(f'  {name}: {odd}')
print(f'In-plane zone-centre layer mass m0: {layer_mass(0,0,base):.4f} eV')
print(f'Masses m-, m+: {layer_mass(0,0,base)-r:.4f}, '
      f'{layer_mass(0,0,base)+r:.4f} eV')
print('Case: negative masses, sector Chern number, Z2 index')
for name, neg, ch, z2 in case_rows:
    print(f'  {name}: {neg}, {ch}, {z2}')
print(f'Critical J for M=+0.05 eV: {j_crit:.4f} eV')
print(f'Side slab width: {width} cells = {width*a_in:.1f} nm')
print(f'Side-face gap at k2=k3=0: {1e3*side_gap:.1e} meV')
print(f'Same, pair splitting with perturbation: {1e3*side_pair:.1e} meV')
print(f'Side-slab smallest direct gap on k3=pi (13 k2): {1e3*side_pi:.1f} meV')
print(f'Top slab: {n_top} layers = {n_top*spacing:.1f} nm')
print(f'Top-face gap at k1=k2=0: {1e3*top_gap:.2f} meV')
print(f'Top-face gap, first order in J: {1e3*top_first:.2f} meV')
print(f'In-plane field, saturation field (rough): {field}, {saturation} T')
print(f'Canting exchange C: {1e3*canted["C"]:.2f} meV')
print(f'Largest bulk Kramers splitting by canting: {1e3*cant_split:.2f} meV')
print(f'Side-face gap by canting: {1e3*cant_side:.2f} meV')
print(f'Direct Zeeman splitting (g=2): {1e3*zeeman:.3f} meV')
print(f'Thermal energy at {temp:.0f} K: {1e3*kt:.3f} meV')
print(f'Bulk gap/(2kT): {gap_fine/(2*kt):.1f}')
print(f'Gap without exchange: {parent_gap:.4f} eV')
print(f'Lower bound of gap for any moment disorder: {gap_bound:.4f} eV')
print(f'Smallest gap, 20 random layer stacks, k1=k2=0: {worst:.4f} eV')
print('verified')
```

Running it gives:

```
Model parameters (rough, MnBi2Te4 regime), eV:
  M=-0.12, Bz=0.08, Bp=0.50, A=0.60, Az=0.20, J=0.03
Layer spacing, in-plane constant (rough): 1.4, 0.43 nm
Magnetic period a3: 2.8 nm
Plane k3=pi lies at 1.122 1/nm
S^2 at k3=0.0 pi: -1.000 +0.000 i
S^2 at k3=0.5 pi: -0.000 +1.000 i
S^2 at k3=1.0 pi: +1.000 +0.000 i
Bulk gap, 20^3 and 40^3 mesh: 0.24558, 0.24558 eV
Mesh shift of gap: 0.0000 meV
Perturbation norm bound: 40.0 meV
Largest pair splitting, model with inversion: 3.6e-15 eV
With perturbation, largest splitting at k3=0: 3.6e-15 eV
With perturbation, smallest splitting at k3=pi: 2.918 meV
Odd obstruction D among 40 random symmetric gauges:
  k3=0, cut along k1: 40
  k3=0, cut along k2: 40
  k3+2k1=0 (sheared): 40
  k3=pi: 18
  k1=0: 18
  k1=pi: 21
  k2=0: 23
  k2=pi: 20
In-plane zone-centre layer mass m0: 0.0400 eV
Masses m-, m+: -0.1228, 0.2028 eV
Case: negative masses, sector Chern number, Z2 index
  example: 1, -1, 1
  M=-0.45: 2, -2, 0
  M=+0.05: 0, 0, 0
  M=+0.05, J=0.24: 1, -1, 1
Critical J for M=+0.05 eV: 0.1360 eV
Side slab width: 60 cells = 25.8 nm
Side-face gap at k2=k3=0: 1.2e-04 meV
Same, pair splitting with perturbation: 6.1e-13 meV
Side-slab smallest direct gap on k3=pi (13 k2): 402.6 meV
Top slab: 24 layers = 33.6 nm
Top-face gap at k1=k2=0: 54.12 meV
Top-face gap, first order in J: 54.09 meV
In-plane field, saturation field (rough): 1.0, 10.0 T
Canting exchange C: 3.00 meV
Largest bulk Kramers splitting by canting: 5.90 meV
Side-face gap by canting: 5.90 meV
Direct Zeeman splitting (g=2): 0.116 meV
Thermal energy at 10 K: 0.862 meV
Bulk gap/(2kT): 142.5
Gap without exchange: 0.2400 eV
Lower bound of gap for any moment disorder: 0.1800 eV
Smallest gap, 20 random layer stacks, k1=k2=0: 0.1976 eV
verified
```
